Choosing the regularisation strength in nonnegative mobility-spectrum inversion

One carrier type, one field

Take one type of carrier with charge q, sheet density N and signed mobility μ = qτ/m, positive for holes and negative for electrons. The field B points along z. The steady-state velocity obeys v = μ(E + v×B), or in components

v_x = μ(E_x + v_y B),  v_y = μ(E_y − v_x B).

With E_x = 0, the first equation gives v_x = μB v_y. The second then gives v_y = μE_y/(1+μ²B²), so v_x = μ²B E_y/(1+μ²B²). Multiplying by qN and writing s = qNμ,

σ_xx = s/(1+μ²B²),  σ_xy = s μB/(1+μ²B²).

Here σ_yy, which was found directly, equals σ_xx by isotropy. The weight s is the zero-field conductivity. It is positive for both carrier signs because q and μ share their sign. Since (1+iμB)/(1+μ²B²) = 1/(1−iμB), both components fit into

Z(B) = σ_xx + iσ_xy = s/(1−iμB).

Inversion is immediate: μ = σ_xy/(Bσ_xx), and s = Z(0).

Now let several carrier types conduct in parallel, so that Z(B) = ∫ s(μ)/(1−iμB) dμ with s ≥ 0. The Cauchy–Schwarz inequality gives

|Z(B)|² ≤ ∫ s dμ · ∫ s/(1+μ²B²) dμ = Z(0) σ_xx(B).

Equality requires 1/(1−iμB) to be constant wherever s is nonzero, which means a single mobility. If the data satisfy the equality, positivity excludes every other spectrum. If they do not, one field cannot settle the spectrum. The general problem has the same two cases, and noise adds a third difficulty. The setting discussed here, the regularisation strength α, deals with the noise. It cannot supply information that the fields did not collect.

The model assumes isotropic classical transport, field-independent relaxation times, uniform current and no quantum oscillations. A peak in s(μ) need not be a separate physical layer.

What noise-free data determine

Suppose Z is known at B = 0 and at n different positive fields B_j. These are 2n+1 real numbers, the integrals of s against

1, 1/(1+μ²B_j²), μB_j/(1+μ²B_j²).

Over the common denominator W(μ) = ∏(1+μ²B_j²), each function is a real polynomial of degree at most 2n. The functions are independent: in a vanishing combination, the pole at μ = i/B_j forces a_j + ib_j = 0 for the two real coefficients of field j, so both vanish, and then so does the constant. The data therefore fix ∫ s p/W dμ for every real polynomial p of degree at most 2n.

Let the true spectrum consist of K ≤ n sharp carriers at μ_k. Choose p = ∏(μ−μ_k)², which has degree 2K ≤ 2n. Its integral is zero for the true spectrum, hence for every spectrum that fits. Since p is positive away from the μ_k, a nonnegative competitor can have weight only at those points. A polynomial that vanishes at all μ_k but one then fixes each weight. The fit is unique.

For a richer spectrum, define the vector v(μ) with components v_j = 1/(1+iμB_j), including B_0 = 0, and the matrix G = ∫ s v v† dμ. Its elements need no knowledge of s, because

B_j(1−iμB_k) + B_k(1+iμB_j) = B_j + B_k.

Dividing by (B_j+B_k)(1+iμB_j)(1−iμB_k) and integrating gives

G_jk = (B_j Z_j* + B_k Z_k)/(B_j+B_k),  G_00 = Z_0.

For any vector c, c†Gc = ∫ s |v†c|² dμ. The function v†c = Σ c_j/(1−iμB_j) has a numerator of degree at most n, so it has at most n zeros. Thus G is positive definite once s has more than n support points. With exactly n sharp carriers, G has a null vector c, and the zeros of v†c are the mobilities.

How much conductivity can hide at μ0

Let a fitting spectrum contain a sharp carrier of conductivity m at μ0, and write v0 = v(μ0). Without it the spectrum is still nonnegative, so G − m v0v0† has no negative eigenvalue. Put u = G⁻¹v0 and g = v0†G⁻¹v0. Then

0 ≤ u†(G − m v0v0†)u = g − mg²,

and therefore

m ≤ s_max(μ0) = 1/(v0†G⁻¹v0).

This bound can be reached when s has more than n+1 support points. Let D(μ) = ∏(1−iμB_j) over the positive fields, so |D|² = W, and let k(μ) = v(μ)†u. The function R(μ) = D(μ0)*D(μ)k(μ) is a polynomial of degree at most n. For any h = v†c,

∫ s k*h dμ = u†Gc = v0†c = h(μ0).

Choosing h = r/D with r a real polynomial of degree at most n turns this into ∫ (s/W)R*r dμ = r(μ0). The imaginary part of R is therefore orthogonal to every such r, including itself, so R is real. Now form Q = (μ−μ0)R. For every polynomial t of degree at most n−1,

∫ (s/W)Q t dμ = [(μ−μ0)t] at μ0 = 0.

Suppose R has its full degree n. If Q changed sign fewer than n times, a t with the same sign changes would make Qt one-signed, and the integral could not vanish. So Q, of degree n+1, has n real zeros of odd order. The remaining zero is real, and it is distinct from the others because a coincidence would make an order even.

Let μ_i be these n+1 zeros and ℓ_i the interpolation polynomials on them. Any p of degree at most 2n is Qt + r with t of degree at most n−1 and r of degree at most n. The Q part integrates to zero, so

∫ (s/W)p dμ = Σ a_i p(μ_i),  a_i = ∫ (s/W)ℓ_i dμ.

Using p = ℓ_i² shows that a_i > 0. Sharp carriers with conductivities s_i = a_iW(μ_i) thus reproduce all the data. They also have the same G, so Σ s_i|k(μ_i)|² = u†Gu = g. Only μ0 contributes, with k(μ0) = g, and hence s_0 = 1/g. At isolated μ0 where R loses a degree, a node moves to infinity, and the argument gives only the upper bound.

An example with four fields

The model has round parameters. Electrons of mobility 0.8 and 0.1 m²/(V s) carry 0.6 and 0.3 mS; holes of mobility 0.2 m²/(V s) carry 0.1 mS. Each line is a Gaussian in ln|μ| of standard deviation 0.3. The spectrum is represented by 40 logarithmic bins for each sign, between 0.01 and 10 m²/(V s).

For noise-free data at 0, 1, 3 and 9 T, the formula allows a sharp carrier of up to 0.175 mS at μ = −0.3 m²/(V s), between the electron lines. At μ = +0.5 m²/(V s) it allows 0.037 mS. The zeros of Q give one complete alternative to the model:

μ = −0.917: 0.496 mS
μ = −0.300: 0.175 mS
μ = −0.078: 0.232 mS
μ = +0.221: 0.097 mS

These conductivities add to 1.000 mS, as the zero-field datum requires. Four sharp carriers and three broad lines are thus indistinguishable at these fields, even without noise. If the three lines were perfectly sharp, the uniqueness theorem would apply and the hidden conductivity would be zero.

Why more fields do not remove the noise problem

Let y = ln|μ|, x = ln B and t = x+y. Let S₊ and S₋ be the hole and electron conductivities per unit y. Then

σ_xx = ∫ (S₊+S₋)/(1+e^{2t}) dy,
σ_xy = ∫ (S₊−S₋)/(2 cosh t) dy.

Both are convolutions, so a ripple e^{iωy} with ω > 0 returns as a ripple in x, its amplitude multiplied by a factor that depends on ω. For σ_xy this factor is I = ∫ e^{iωt}/(2 cosh t) dt. Shifting t by iπ multiplies the integrand by −e^{−πω}. The enclosed pole at t = iπ/2 has residue e^{−πω/2}/(2i), so

I(1+e^{−πω}) = πe^{−πω/2},  I = (π/2)/cosh(πω/2).

For σ_xx, differentiate with respect to x first, which turns the kernel into −1/(2 cosh²t). Let J = ∫ e^{iωt}/(2 cosh²t) dt. The shift now multiplies the integrand by e^{−πω}, and the double pole has residue −iωe^{−πω/2}/2. Hence J(1−e^{−πω}) = πωe^{−πω/2}, or J = (πω/2)/sinh(πω/2). Undoing the derivative divides the amplitude by ω, which leaves (π/2)/sinh(πω/2), apart from a constant independent of field.

For a ripple of period Δ = 2π/ω much shorter than π², both factors approach π exp(−π²/Δ). Recovering the ripple multiplies the noise by the inverse. If the spectral density is C and each datum has error ε, setting Cπ exp(−π²/Δ) = ε gives the resolution estimate

Δ* = π²/ln(πC/ε).

A broad Gaussian carrying 1 mS, with unit width in y, has C = 0.399 mS. For ε = 0.001 mS, πC/ε = 1253, whose logarithm is 7.13. Thus Δ* = 9.87/7.13 = 1.38, a factor of 4 in mobility, before the envelope correction given below. Lower noise helps only through the logarithm. The estimate ignores averaging over many fields.

A finite envelope of width w contains frequencies ω+u with Gaussian weight exp(−w²u²/2). Averaging e^{−πu/2} over this weight multiplies the response by exp(π²/8w²), provided w²ω is well above π/2. For w = 1 and Δ = 1 this predicts a largest change of 2.2×10⁻⁴ mS in σ_xy when the Gaussian is modulated by 100%. Numerical quadrature gives the same value, and 2.1×10⁻⁴ mS in σ_xx. Both are below ε, so a smooth spectrum and a fully modulated one look alike in any single datum. At Δ = 2 the largest change is 0.028 mS, well above ε. With the envelope factor exp(π²/8) = 3.4 included, the change reaches ε at Δ ≈ 1.18, a factor of about 3.25 in mobility, so for this Gaussian Δ* = 1.38 is somewhat pessimistic.

What the setting does

Let x_i now denote the conductivity in bin i, d the list of data and A the kernel matrix. The inversion minimises

|Ax−d|² + α|x|²,  x ≥ 0.

For α > 0 this is strictly convex, so the solution x̂ is unique. It can be computed by nonnegative least squares after appending √α times the identity to A and zeros to d. With g = Aᵀ(Ax̂−d)+αx̂, the optimality conditions are g_i = 0 where x̂_i > 0 and g_i ≥ 0 where x̂_i = 0.

Let F be the bins with x̂_i > 0, C the other bins, x the true spectrum and e the noise. On F the condition reads Hx̂_F = A_Fᵀd, with H = A_FᵀA_F + α. Inserting d = A_Fx_F + A_Cx_C + e and subtracting Hx_F gives

x̂_F − x_F = H⁻¹(A_FᵀA_Cx_C − αx_F + A_Fᵀe).

The three terms are conductivity moved out of wrongly emptied bins, shrinkage by the penalty, and amplified noise. The set F itself depends on the noise, so the average error is not obtained by simply dropping e.

Noise amplification nevertheless has a global bound. Let two data sets differ by δ, and let their solutions differ by u = x̂−x̂′. The optimality conditions imply u·g ≤ 0 and u·g′ ≥ 0. Subtracting them,

|Au|² + α|u|² ≤ (Au)·δ ≤ |Au||δ|.

Hence α|u|² ≤ |Au||δ| − |Au|² ≤ |δ|²/4, and |u| ≤ |δ|/(2√α).

In the opposite limit, α → 0 with clean data, compare x̂ with any exact nonnegative fit z. Since α|x̂|² ≤ α|z|² and the squared residual is at most α|z|², the limit is the exact fit of smallest norm. It need not be the truth. This part of the bias comes from nonuniqueness, and no value of α removes it. In the example below it is small: the error with clean data is still falling, from 0.009 mS at α = 10⁻⁸ to about 0.002 mS at 10⁻¹².

Reading a scan of α

The three-line model was evaluated at zero field and 20 logarithmically spaced fields from 0.1 to 12 T, which gives 41 data. The classical kernel is assumed over this whole range. In a real sheet it may fail at the upper end: at 12 T the fast electrons fill only about 1.6 spin-resolved Landau levels, and for a GaAs mass ħω_c is about 21 meV, 0.8 kT at 300 K, so such fields would have to be checked for quantum effects or left out. Independent Gaussian errors of 0.001 mS were added in 40 draws. Errors below are norms over all bins, in mS; the true spectrum has norm 0.277 mS. "Clean" is the error without noise, "bias" that of the mean solution, and "scatter" the rms distance from that mean.

α | clean | bias | scatter | total
10⁻⁸ | 0.009 | 0.092 | 0.323 | 0.335
10⁻⁶ | 0.020 | 0.091 | 0.257 | 0.273
10⁻⁴ | 0.032 | 0.034 | 0.056 | 0.065
10⁻² | 0.067 | 0.065 | 0.008 | 0.066
1 | 0.176 | 0.176 | 0.001 | 0.176
10² | 0.227 | 0.227 | 0.000 | 0.227

The squares of bias and scatter add to the squared total. At 10⁻⁴ scatter dominates, while at 10⁻² bias does, yet the totals are nearly equal: about 24% of the true norm.

At 10⁻⁸ the bias far exceeds the clean error. Averaging only 40 draws explains about 0.323/√40 = 0.05 mS. A linear estimator would show no other excess, so the remainder points to the nonlinearity introduced by positivity.

Without the constraint, the total error at 10⁻⁸ would be 10.3 mS. Unconstrained bins can be large with opposite signs and still fit the data. Nonnegative bins cannot: the zero-field datum is their sum, about 1 mS here, and their norm cannot exceed their sum. There is also a guarantee for every α, because x̂ is the nonnegative point closest to the unconstrained solution in the metric AᵀA+α. Projection onto a convex set cannot increase the distance to a member of that set, here the truth. This guarantee holds in that metric, not in the plain norm of the table and not bin by bin.

Guidance

Set the error weights first. If resistivities were measured, Z = 1/(ρ_xx−iρ_yx), so a small error δr in the denominator gives δZ = −Z²δr. Equal independent errors in the two resistivities remain equal and uncorrelated, scaled by |Z|², and independent if they are Gaussian. Divide each row of A and d by its error. For uniform ε, the weighted problem gives the same solution when α/ε² is used in place of α.

Keep α times the bin width fixed when changing the grid. For a smooth density S, x_i ≈ S Δy, so |x|² ≈ Δy ∫S² dy. Halving the bin width halves the penalty unless α is doubled.

A practical starting value makes the squared residual equal to the number of data times ε². For one noise draw, rescaled to rms exactly ε, this gave α = 3.6×10⁻³, between the two best entries of the scan. If even the smallest α leaves a much larger residual, suspect the error estimate, the mobility range of the grid or the transport model.

Then read integrals before shapes. In that recovery the fast electrons, μ < −0.28 m²/(V s), carried 0.605 mS against a true 0.600 mS. The slow electrons carried 0.296 against 0.300 mS, and the holes 0.099 against 0.100 mS. The fast-electron density, the sum of x_i/(e|μ_i|), was 5.0×10¹⁵ m⁻² (5.0×10¹¹ cm⁻²), 3% above the true value. The peak height, however, was 0.63 instead of 0.79 mS per unit ln|μ|, 20% too low, and the log-width was 0.33 instead of 0.30.

Finally, repeat the inversion with α ten times smaller and ten times larger. A feature that changes strongly while the squared residual stays near the number of data times ε² is not fixed by the data alone. If the residual rises far above that value, the penalty is overriding the data, and the change says little about what they determine. Persistence is weaker evidence than it appears, because every solution in the scan shares the preference for small norm. For a suspected sharp carrier, s_max(μ0) asks the better question: how much could be there, whatever the setting? A broadened carrier centred at μ0 can hold more: the model's own line at −0.8 m²/(V s) carries 0.6 mS, while s_max there is 0.581 mS for the four noise-free fields and 0.213 mS for all 21. With noisy data G must be well conditioned relative to its errors before that number can be trusted. At ε = 0.001 mS the G of all 21 fields is no longer positive definite and the formula is meaningless. A few well-separated fields still work: 0, 1, 3 and 9 T give s_max(−0.3) between about 0.15 and 0.19 mS in nine draws out of ten.
